# Honeycomb from triangular, diamond from fcc

**Student:** A honeycomb site has three neighbours and a triangular site has six. How can the Green's function of one lattice determine that of the other?

**Lecturer:** By taking two hops at a time. Take an infinite honeycomb lattice, with coordination number $z=3$, or a diamond lattice, with $z=4$. The dimension is $d=z-1$, and every bond joins sublattice A to sublattice B. Each site carries one orthonormal orbital, the electrons are independent, and the hopping element between nearest neighbours is $-t$, with $t>0$. The on-site energies are $+\Delta$ on A and $-\Delta$ on B, with $\Delta\ge0$; for $\Delta>0$ diamond becomes zincblende. Listing the A sites first,

$$H=\begin{pmatrix}\Delta&-tC\\-tC^{T}&-\Delta\end{pmatrix},\tag{1}$$

where an entry of $C$ is 1 for a bonded pair and 0 otherwise. For $E$ outside the spectrum define $G(E)=(E-H)^{-1}$, and call its diagonal elements on the two kinds of site $G_{AA}$ and $G_{BB}$. Densities of states will be per site and per spin.

**Student:** Two hops return me to my own sublattice. But $H^2$ also contains one hop times an on-site energy, and that changes sublattice.

**Lecturer:** Those terms come in pairs, one with $+\Delta$ and one with $-\Delta$, and cancel:

$$H^2=\begin{pmatrix}\Delta^2+t^2CC^{T}&0\\0&\Delta^2+t^2C^{T}C\end{pmatrix}.\tag{2}$$

An entry of $CC^T$ counts the two-step paths between two A sites. The bond vectors $\boldsymbol\delta_0,\dots,\boldsymbol\delta_d$ point from an A site to the corners of an equilateral triangle or a regular tetrahedron, and a two-step path has displacement $\boldsymbol\delta_i-\boldsymbol\delta_j$. The $z$ paths with $i=j$ return to the start. The other $z(z-1)$ do not.

**Student:** Two of those might end on the same site and spoil the count.

**Lecturer:** Put $\mathbf a_j=\boldsymbol\delta_j-\boldsymbol\delta_0$ for $j=1,\dots,d$. These vectors are linearly independent, have equal lengths and meet at angles of $\pi/3$, so they generate the triangular lattice for $d=2$ and the face-centred cubic (fcc) lattice for $d=3$. The displacements with $i\ne j$ are $\pm\mathbf a_j$ and $\mathbf a_i-\mathbf a_j$. They are distinct by linear independence, and they are the 6 or 12 nearest-neighbour vectors of that lattice. With $M$ its adjacency matrix,

$$CC^T=z+M.\tag{3}$$

Reversing all bond vectors gives the same result for $C^TC$ on sublattice B.

**Student:** You have still lost the sign of the energy. The inverse of $E^2-H^2$ is not $G$.

**Lecturer:** The factorisation $E^2-H^2=(E-H)(E+H)$ restores it:

$$G(E)=(E+H)(E^2-H^2)^{-1},$$

provided $E^2$ is outside the spectrum of $H^2$. Define the adjacency resolvent at a site $0$,

$$g(w)=\langle0|(w-M)^{-1}|0\rangle .$$

By (2) and (3), each diagonal block of $E^2-H^2$ is $t^2(w-M)$, with

$$w=\frac{E^2-\Delta^2-zt^2}{t^2}.\tag{4}$$

The inverse is block diagonal too, so the hopping part of $E+H$ contributes nothing to a diagonal element of $G$. What remains is

$$G_{AA}(E)=\frac{E+\Delta}{t^2}\,g(w),\qquad G_{BB}(E)=\frac{E-\Delta}{t^2}\,g(w).\tag{5}$$

For equivalent sublattices, $\Delta=0$, this becomes

$$\boxed{G_{AA}(E)=\frac{E}{t^2}\,g\!\left(\frac{E^2-zt^2}{t^2}\right)}\tag{6}$$

with the triangular $g$ for honeycomb and the fcc $g$ for diamond.

**Student:** Triangular and fcc lattices contain triangles, so their spectra need not be symmetric. Yours depends on $E^2$ and is symmetric.

**Lecturer:** Each eigenvalue of $M$ supplies two energies. For a plane wave with phases $\theta_j=\mathbf k\cdot\mathbf a_j$, the matrix $C$ acts as multiplication by

$$f=1+\sum_{j=1}^{d}e^{i\theta_j}.$$

Hence $M$ has eigenvalues $\mu=|f|^2-z$, and (1) has the bands

$$E=\pm\sqrt{\Delta^2+t^2|f|^2}.$$

The largest value, $|f|=z$, occurs at $\mathbf k=0$. The function vanishes at $\pm(2\pi/3,-2\pi/3)$ for honeycomb, and along lines such as $(\pi,\theta,\theta+\pi)$ for diamond. The spectrum of $M$ is therefore $[-3,6]$ or $[-4,12]$. Its lower end maps to $E=\pm\Delta$, and the gap is $2\Delta$.

**Student:** In the lower band your prefactor $E+\Delta$ is negative. That looks like a negative density of states.

**Lecturer:** Follow the imaginary part. The density of eigenvalues of $M$ is

$$\sigma(w)=\int_{[0,2\pi]^d}\frac{d^d\theta}{(2\pi)^d}\,\delta(w-\mu),$$

and the Sokhotski–Plemelj formula gives $\operatorname{Im}g(w\pm i0)=\mp\pi\sigma(w)$. Replacing $E$ by $E+i\eta$ in (4) gives $\operatorname{Im}w=2E\eta/t^2$. At negative energy you thus approach the cut of $g$ from below, which supplies a second minus sign. For $|E|>\Delta$,

$$\rho_A(E)=-\frac1\pi\operatorname{Im}G_{AA}(E+i0)=\frac{|E+\Delta|}{t^2}\,\sigma(w).\tag{7}$$

For $E>\Delta$ the contributions of $E$ and $-E$ add to $2E\,\sigma\,dE/t^2=\sigma\,dw$, so $\rho_A$ integrates to one.

**Student:** Then get the singularities of the honeycomb density from this, without quoting a formula for $\sigma$.

**Lecturer:** Set $z=3$ and $\Delta=0$, so that both sublattices have the density $\rho=|E|\sigma/t^2$. Singularities of $\sigma$ come from the stationary points of

$$\mu=2\left[\cos\theta_1+\cos\theta_2+\cos(\theta_1-\theta_2)\right].$$

The gradient vanishes when $\sin\theta_2=\sin(\theta_1-\theta_2)=-\sin\theta_1$. This requires $\theta_2=-\theta_1$ or $\theta_2=\theta_1+\pi$, modulo $2\pi$. The solutions are the maximum at $(0,0)$, the two zeros of $f$, and the three points $(\pi,\pi)$, $(\pi,0)$, $(0,\pi)$, where $\mu=-2$.

For a displacement $(q_1,q_2)$ from either zero of $f$, to second order,

$$\mu+3=q_1^2-q_1q_2+q_2^2 .$$

This quadratic form has determinant $3/4$, so the ellipse $\mu+3<\epsilon$ has area $2\pi\epsilon/\sqrt3$. Two such ellipses fill a fraction $\epsilon/(\sqrt3\,\pi)$ of the zone, whose area is $4\pi^2$. Differentiating with respect to $\epsilon$ gives $\sigma\to1/(\sqrt3\,\pi)$ as $w$ decreases to $-3$, and therefore

$$\rho(E)\sim\frac{|E|}{\sqrt3\,\pi t^2}\qquad(E\to0).\tag{8}$$

The triangular density has a step at its lower edge, and the factor $|E|$ in (7) turns that step into a linear zero.

**Student:** And the three points at $\mu=-2$?

**Lecturer:** They are saddles. Near $(\pi,\pi)$ the second-order expansion is $\mu+2=2q_1q_2$. Near $(\pi,0)$ it is $2q_1(q_1-q_2)$, which takes the same form after a linear substitution with unit Jacobian, and $(0,\pi)$ follows by exchanging the indices. In a box $|q_1|,|q_2|<\Lambda$, integrate the delta function over $q_2$. Each saddle contributes

$$\frac{2}{4\pi^2}\int_{|w+2|/(2\Lambda)}^{\Lambda}\frac{dq_1}{2q_1}=\frac1{4\pi^2}\ln\frac{2\Lambda^2}{|w+2|},$$

where the factor 2 counts the two signs of $q_1$. By (4), $w+2=(|E|-t)(|E|+t)/t^2$. Adding the three saddles gives

$$\rho(E)=\frac{3}{4\pi^2t}\ln\frac{t}{\big||E|-t\big|}+\text{bounded terms}\qquad(|E|\to t).\tag{9}$$

These are the logarithmic peaks at $E=\pm t$.

**Student:** You dropped the higher powers of $q$ and invented a cutoff. Either could alter the coefficients.

**Lecturer:** The minima and saddles are nondegenerate, so the Morse lemma provides smooth local coordinates in which $\mu$ equals its quadratic part, with Jacobian $1+O(|q|)$. At a minimum the correction vanishes as the ellipse shrinks. At a saddle it adds an integral of order $\int(|q_1|+|q_2|)\,dq_1/|q_1|$ along the hyperbola $2q_1q_2=w+2$, and that stays bounded. Changing $\Lambda$ adds a constant. Outside the boxes the gradient does not vanish on the contour, so that part is bounded as well.

**Student:** Now the three-dimensional case. Equation (5) gives me no number until I can evaluate the fcc $g$.

**Lecturer:** Take $z=4$ and an energy in the gap, $|E|<\Delta$. Then

$$w=-4-s,\qquad s=\frac{\Delta^2-E^2}{t^2}>0 .$$

With cubic lattice constant $a$, put $x_i=k_ia/2$ along the cube axes and $c_i=\cos x_i$. The phases are $\theta_1=x_2+x_3$ and its cyclic permutations, and the twelve neighbours give

$$\mu=4(c_1c_2+c_2c_3+c_3c_1).$$

An integer linear map with nonzero determinant preserves the average of a periodic function, and $\mu$ is even in each $x_i$. We may therefore average over $0\le x_i\le\pi$:

$$g(-4-s)=-\frac1{\pi^3}\int\frac{dx_1\,dx_2\,dx_3}{P+Qc_3},$$

with $P=s+4+4c_1c_2$ and $Q=4(c_1+c_2)$. Since

$$P\pm Q=s+4(1\pm c_1)(1\pm c_2)>0,$$

the $x_3$ integral is $\pi/\sqrt{P^2-Q^2}$. Next put $p_\pm=8(1\pm c_1)$ and $u=\tan(x_2/2)$:

$$\int_0^\pi\frac{dx_2}{\sqrt{P^2-Q^2}}=\int_0^\infty\frac{2\,du}{\sqrt{(s+p_++su^2)\,[s+(s+p_-)u^2]}} .$$

The substitution $u=\sqrt{(s+p_+)/s}\,\cot\varphi$ turns this into $2K(1-s^2/D)/\sqrt D$, where

$$K(m)=\int_0^{\pi/2}\frac{d\varphi}{\sqrt{1-m\sin^2\varphi}}$$

is the complete elliptic integral with parameter $m$, and

$$D=(s+p_+)(s+p_-)=s^2+16s+64\sin^2x_1 .$$

One quadrature remains:

$$g(-4-s)=-\frac{2}{\pi^2}\int_0^\pi\frac{K(1-s^2/D)}{\sqrt D}\,dx_1 .\tag{10}$$

**Student:** There are no states in the gap. What does $G_{AA}$ tell me there?

**Lecturer:** It tells you which defect would create one. Shift the energy of a single A site, labelled $0$, by $U$. A bound state with amplitude $\psi_0$ on that site obeys $(E-H)|\psi\rangle=U\psi_0|0\rangle$, so $|\psi\rangle=U\psi_0\,G(E)|0\rangle$. Projecting on $\langle0|$ gives the condition for the level. Normalising, with $G^2=-dG/dE$, gives its weight on the site:

$$U\,G_{AA}(E)=1,\qquad|\psi_0|^2=-\frac{G_{AA}^2}{dG_{AA}/dE}.$$

At midgap, $E=0$, we have $s=\Delta^2/t^2$ and $dw/dE=0$. Equation (5) then gives $G_{AA}=\Delta g/t^2$ and $dG_{AA}/dE=g/t^2$, so that

$$U=\frac{t^2}{\Delta\,g(-4-s)},\qquad|\psi_0|^2=-s\,g(-4-s).\tag{11}$$

For a two-site model of GaAs, assign Ga to A and As to B. Set $2\Delta$ equal to the compiled band gap, 1.42 eV at 300 K (Wing 2021), and take an assumed hopping $t$ = 1.5 eV.

**Student:** Matching one gap does not make this the band structure of GaAs.

**Lecturer:** It fixes one parameter. The model's band edges lie on the lines $f=0$, while at $\mathbf k=0$ its bands are $2\sqrt{\Delta^2+16t^2}$ = 12.1 eV apart. The numbers belong to this model and its assumed $t$.

We have $\Delta$ = 0.710 eV, hence $s$ = 0.224 and $w$ = −4.224. The fcc integral (10) gives $g$ = −0.604, and the mapping (5) gives the zincblende values

$G_{AA}(0)=-G_{BB}(0)$ = −0.190 eV$^{-1}$.

By (11), a shift $U$ = −5.25 eV on one Ga site binds a level at midgap, and that state has a fraction 0.135 of its probability on the shifted site.